# Four independent reactions for chlorosilane epitaxy from an exact null space

## How many equilibrium equations to write

An equilibrium calculation for silicon epitaxy begins with a decision: which reactions get a mass-action equation? Too few leave the gas composition undetermined. Extra ones repeat information, and if their equilibrium constants come from separately rounded data, they may contradict the rest. The species here are SiCl4, SiHCl3, SiH2Cl2, SiCl2, HCl, H2 and solid silicon, written Si(s).

The answer is four reactions. Their number and a valid set follow from atom counting alone, without rate or energy data. The set is one basis among many and does not describe the mechanism.

## Three species by hand

Take SiCl4, SiHCl3 and SiH2Cl2 first. Let the rows of a matrix count Si, Cl and H atoms, and let each column be a species in that order:

$$
\begin{pmatrix}1&1&1\\4&3&2\\0&1&2\end{pmatrix}.
$$

A reaction is a column vector $\nu$ of stoichiometric numbers, positive for products and negative for reactants. It conserves atoms if this matrix times $\nu$ is zero.

Subtract four times row 1 from row 2, which gives $(0,-1,-2)$, and multiply by $-1$ to get $(0,1,2)$. Subtract this new row 2 from row 1 and from row 3:

$$
\begin{pmatrix}1&0&-1\\0&1&2\\0&0&0\end{pmatrix}.
$$

The leading ones are called pivots. They belong to SiCl4 and SiHCl3; SiH2Cl2 is free. The two nonzero rows say

$$
\nu_{\rm SiCl4}-\nu_{\rm SiH2Cl2}=0,\qquad
\nu_{\rm SiHCl3}+2\nu_{\rm SiH2Cl2}=0 .
$$

Setting the free number to 1 gives $\nu=(1,-2,1)$, or

$$
2\,{\rm SiHCl_3}\rightarrow{\rm SiCl_4+SiH_2Cl_2}.
$$

There are three species and three elements, yet one reaction exists. The number to subtract from the species count is therefore the rank of the matrix, the number of its independent rows. It equals the number of elements only if the element balances are independent for the chosen species.

## All seven species

With the species in the order of the first paragraph, the element matrix is

$$
A=\begin{pmatrix}
1&1&1&1&0&0&1\\
4&3&2&2&1&0&0\\
0&1&2&0&1&2&0
\end{pmatrix}.
$$

Solid silicon has the column of one silicon atom. Its phase matters later, through its activity, but not in the atom count.

The first two operations are those of the small example. Row 2 minus four times row 1, multiplied by $-1$, is

$$
(0,1,2,2,-1,0,4).
$$

Subtracting it from rows 1 and 3 gives

$$
(1,0,-1,-1,1,0,-3),\qquad (0,0,0,-2,2,2,-4).
$$

The third column offers no new pivot, because SiH2Cl2 depends on the first two species. The next pivot is in the SiCl2 column. Divide row 3 by $-2$ to obtain $(0,0,0,1,-1,-1,2)$. Then add it to row 1 and subtract twice it from row 2, so that the SiCl2 column is cleared:

$$
R=\begin{pmatrix}
1&0&-1&0&0&-1&-1\\
0&1&2&0&1&2&0\\
0&0&0&1&-1&-1&2
\end{pmatrix}.
$$

The rank is 3, so $7-3=4$ species are free: SiH2Cl2, HCl, H2 and Si(s). Set each free number to 1 in turn and the other three to 0. Each pivot number is then minus the corresponding entry of $R$. For HCl, the fifth column is $(0,1,-1)$, so the numbers for SiCl4, SiHCl3 and SiCl2 are $0,-1,1$. The four columns give

1. $2\,{\rm SiHCl_3}\rightarrow{\rm SiCl_4+SiH_2Cl_2}$
2. ${\rm SiHCl_3}\rightarrow{\rm SiCl_2+HCl}$
3. $2\,{\rm SiHCl_3}\rightarrow{\rm SiCl_4+SiCl_2+H_2}$
4. $2\,{\rm SiCl_2}\rightarrow{\rm SiCl_4+Si(s)}$

## The general method

Let $A$ have rational entries, $N$ columns and rank $r$. Swapping rows, multiplying a row by a nonzero number and adding a multiple of one row to another are all reversible. They therefore leave the solutions of $A\nu=0$ unchanged. After full reduction, each pivot species $p$ appears in one row, which reads

$$
\nu_p=-\sum_f R_{pf}\,\nu_f ,
$$

where $f$ runs over the $N-r$ free species. The basis vector $\nu^{(f)}$ has entry 1 at $f$, 0 at the other free species and $-R_{pf}$ at the pivots.

These vectors are independent: in a combination $\sum_f c_f\nu^{(f)}$, the entry at free species $f$ is $c_f$, so the sum vanishes only if every $c_f$ does. They are also complete. For a balanced reaction $v$, form

$$
w=v-\sum_f v_f\,\nu^{(f)} .
$$

Every free entry of $w$ is zero, and $Aw=0$. The row equation above then makes every pivot entry zero too, so $w=0$. The coefficients of any reaction in this basis are simply its own free entries.

As a test, all vectors with integer entries from $-2$ to 2 were searched for balanced reactions. Apart from overall sign there were 66, and each was reproduced by this rule.

## Other components and fractions

The pivot species act as components: the atom counts of every other species are a unique linear combination of theirs, with negative coefficients allowed. Another column order can select other components. Of the 35 possible triples, 30 work and five do not. The five failures are the sets linked by a reaction among themselves:

- SiCl4, SiHCl3, SiH2Cl2
- SiCl4, SiCl2, Si(s)
- SiHCl3, SiCl2, HCl
- SiH2Cl2, SiCl2, H2
- SiH2Cl2, HCl, Si(s)

For 13 of the 30 valid triples, fractions appear. With SiCl4, H2 and Si(s) as components, the vector belonging to HCl, in the original species order, is

$$
\left(-\tfrac14,0,0,0,1,-\tfrac12,\tfrac14\right).
$$

Multiplication by the least common denominator, 4, gives

$$
{\rm SiCl_4+2H_2\rightarrow4HCl+Si(s)}.
$$

This changes no equilibrium condition. It does change bookkeeping: one unit of this reaction now makes four HCl, and some integer reactions need fractional multiples of it.

Rational arithmetic stores $1/4$ as two integers, so a zero is recognized without a tolerance. Floating-point arithmetic has no difficulty with the small integers of the hand calculation above. Suppose, however, that the chlorine row is multiplied by a number $c$, as when atoms are replaced by masses. The balances are the same, but $3c$ may be rounded. This happens for about half of random $c$ between 1 and 2, though not for $c=35.45$. The second entry after elimination is then $-c(1-\epsilon)$ instead of $-c$, and the ratio of the third to the second is $2/(1-\epsilon)$ instead of 2. The third column no longer cancels and may be accepted as a pivot. Division by that tiny remainder then produces enormous, meaningless stoichiometric numbers.

With the three rows scaled by random numbers between 1 and 2, and with only an exact zero rejected as a pivot, 103 of 200 floating-point reductions chose wrong pivots. Rational reduction with the same scale factors, multiplied exactly rather than rounded, chose correctly in all 200. Rational arithmetic cannot repair entries that were rounded beforehand. A suitable tolerance can also work, but it has to be chosen.

## From reactions to equilibrium

At fixed temperature and pressure, a change of composition changes the Gibbs energy by $dG=\sum_i\mu_i\,dn_i$, where $\mu_i$ is the chemical potential and $n_i$ the amount of species $i$. Atom balance requires $dn_i=\sum_f\nu_i^{(f)}d\xi_f$, with $\xi_f$ the extent of reaction $f$. Hence

$$
dG=\sum_f\left(\sum_i\nu_i^{(f)}\mu_i\right)d\xi_f .
$$

If all species are present, the extents can move independently in both directions. At the minimum each bracket must vanish. Inserting $\mu_i=\mu_i^\circ+RT\ln a_i$, with $R$ here the gas constant, gives

$$
\prod_i a_i^{\nu_i^{(f)}}=K_f,\qquad
K_f=e^{-\Delta G_f^\circ/RT},\qquad
\Delta G_f^\circ=\sum_i\nu_i^{(f)}\mu_i^\circ .
$$

The gases are taken as ideal, with activity $a_i=p_i/(1\ {\rm bar})$; pure solid silicon has activity 1. If the solid is used up, reaction 4 loses its equality and this set of equations no longer applies.

There are six unknown pressures. Four mass-action equations, the total pressure and the Cl/H ratio of the feed determine them. The silicon balance then gives the deposit.

A fifth reaction would add nothing. For ${\rm Si(s)+2HCl\rightarrow SiCl_2+H_2}$ the free entries are $-2$ for HCl, 1 for H2 and $-1$ for Si(s). Using the basis energies of the example below,

$$
\Delta G^\circ=-2(29.77)+4.60-(-45.87)=-9.07\ {\rm kJ/mol}.
$$

## An epitaxy example

Let the feed contain 1% SiCl4 and 99% H2 by mole, at 1400 K and 760 Torr, in contact with enough solid silicon. The formation enthalpies $H$, entropies $S$ and mean heat capacities $C_p$ are rough, rounded typical values; as ($H$ in kJ/mol, $S$ and $C_p$ in J/(mol K)) they are SiCl4 ($-660$, 330, 105), SiHCl3 ($-495$, 315, 95), SiH2Cl2 ($-320$, 285, 85), SiCl2 ($-170$, 280, 55), HCl ($-92$, 187, 31), H2 (0, 131, 30) and Si(s) (0, 19, 25). With $T_0=298.15$ K,

$$
\mu^\circ=H+C_p(T-T_0)-T\left[S+C_p\ln(T/T_0)\right].
$$

For reaction 2 the product-minus-reactant differences are

$$
\begin{aligned}
\Delta H&=-170-92+495=233\ {\rm kJ/mol},\\
\Delta S&=280+187-315=152\ {\rm J/(mol\,K)},\\
\Delta C_p&=55+31-95=-9\ {\rm J/(mol\,K)}.
\end{aligned}
$$

With $T-T_0=1101.85$ K and $\ln(T/T_0)=1.547$, the enthalpy part is $233-9.9=223.1$ kJ/mol. The entropy part is $1.4\,(152-13.9)=193.3$ kJ/mol. Their difference is 29.8 kJ/mol, and division by $RT=11.64$ kJ/mol leads to $K=0.077$.

The solved pressures, in Torr, are 0.190 for SiCl4, 0.679 for SiHCl3, 0.169 for SiH2Cl2, 1.67 for SiCl2, 23.7 for HCl and 734 for H2. Reaction 2 can be checked from them:

$$
\frac{1.666\times23.67}{0.6785\times750.06}=0.0775,
$$

where 750.06 Torr is 1 bar.

Because each free species occurs in one basis reaction with coefficient 1, its change is the extent. Per mole of feed, the extents of reactions 1 to 4 are $0.224$, $31.419$, $-16.384$ and $6.413$ mmol. The change in SiCl4 is

$$
0.224-16.384+6.413=-9.747\ {\rm mmol},
$$

which leaves about 0.25 mmol of the original 10 mmol. The negative third extent means that H2 is consumed. The second extent exceeds the entire silicon feed, which is possible because these extents are coordinates of a net change, not counts of molecular events. All four are nonzero. Dropping a reaction would freeze its free species at the feed amount, so no three of these reactions suffice here.

A separate minimization of the Gibbs energy, using atom balances but no reactions, gave the same pressures to within a relative tolerance of $10^{-4}$. So did mass action with Si(s), HCl and H2 as components.

## Deposition, etching and the dilute limit

The deposit is 6.41 mmol from 10 mmol of feed silicon, a fraction of 0.64. To see what controls it, note that the feed brings one Si for every four Cl. Silicon deposits if the gas ends with fewer than one Si per four Cl. Writing $p$ for partial pressures, this condition is

$$
4(p_{\rm SiCl4}+p_{\rm SiHCl3}+p_{\rm SiH2Cl2}+p_{\rm SiCl2})
<4p_{\rm SiCl4}+3p_{\rm SiHCl3}+2p_{\rm SiH2Cl2}+2p_{\rm SiCl2}+p_{\rm HCl}.
$$

Cancelling common terms leaves

$$
p_{\rm HCl}>p_{\rm SiHCl3}+2p_{\rm SiH2Cl2}+2p_{\rm SiCl2}.
$$

Here the right side is 4.35 Torr and the left 23.67 Torr. The difference divided by the total chlorine, 30.14 Torr counted as atoms, is 0.64, the deposited fraction again.

With temperature, total pressure and data fixed, the two sides become equal at an SiCl4 feed fraction of about 0.12. Above it the model etches silicon. Direct minimization confirmed net deposition at 0.9 times this fraction and etching at 1.1 times it. The crossover depends strongly on the rough data: lowering the SiCl2 formation enthalpy by 10 kJ/mol moves it to about 0.05, and raising it by as much moves it to about 0.22. It is therefore not a process limit for a real reactor.

The opposite limit is a very dilute feed. With Si(s), HCl and H2 as components, mass action gives

$$
a_{\rm SiCl2}=2.18\,\frac{a_{\rm HCl}^2}{a_{\rm H2}},\qquad
a_{\rm SiH2Cl2}=0.226\,a_{\rm HCl}^2,
$$

$$
a_{\rm SiHCl3}=28.1\,\frac{a_{\rm HCl}^3}{a_{\rm H2}},\qquad
a_{\rm SiCl4}=245\,\frac{a_{\rm HCl}^4}{a_{\rm H2}^2}.
$$

At nearly constant hydrogen activity, all four become small relative to HCl as the chlorine content falls. The deposited fraction then tends to 1 in the seven-species model. This limit fails once the feed silicon is comparable with the omitted SiH4, whose equilibrium pressure over silicon in hydrogen does not require any chlorine.

## What a real reactor changes

The conditions lie in the rough regime of atmospheric-pressure chlorosilane epitaxy: a feed near one percent in hydrogen and a substrate somewhat above 1300 K. A flowing reactor need not reach the complete equilibration assumed so far. For a rough channel height $h=2$ cm and diffusivity $D=5\ {\rm cm^2/s}$, the diffusion time $h^2/D$ is 0.80 s. A length of 30 cm at 50 cm/s gives a residence time $t$ of 0.60 s. Suppose the departure from equilibrium starts uniform, vanishes at the substrate and has no flux through the top. Its slowest mode is a quarter sine wave, with initial amplitude $4/\pi$ and height average $2/\pi$, so the remaining fraction is about

$$
\frac{8}{\pi^2}\exp\left(-\frac{\pi^2Dt}{4h^2}\right)
=0.81\,e^{-1.85}\approx0.13 .
$$

This would lower the deposited fraction from 0.64 to roughly 0.56. The estimate assumes uniform flow, one diffusivity and a fast surface reaction; slow surface kinetics would lower the deposited fraction further. It also depends strongly on the rough dimensions: with a height of 3 cm instead of 2 cm, the remaining fraction is about 0.36 and the deposited fraction about 0.41. The value of $D$ belongs to gas near the substrate temperature. In a cold-wall reactor much of the gas is cooler; at 900 K, $D$ is only about $2.3\ {\rm cm^2/s}$, which at 2 cm height and the same speed leaves a remaining fraction of about 0.35.

The thermochemical input can matter as much. Changing the SiCl2 enthalpy by 10 kJ/mol changes the equilibrium constant for forming it by a factor $e^{10/11.64}=2.4$. A lower enthalpy favours SiCl2 and reduces the deposited fraction to 0.47; a higher one raises it to 0.74. An error of this size in the SiCl2 enthalpy thus shifts the result by about 0.1 to 0.2, so the deposited fraction is only roughly 0.6 and even its first digit is uncertain. The constant mean heat capacities are a further approximation: temperature-dependent ones from harmonic vibrational frequencies, with the same $H$ and $S$, raise SiCl2 to about 2.2 Torr and lower the fraction to about 0.59 and the crossover to about 0.09. Sensitivity differs widely between inputs: the same change in the SiCl4 enthalpy shifts the fraction by only about 0.01, while in the HCl enthalpy, which is known much more accurately, it would shift it by 0.3 to 0.5.

Including SiCl3, SiH3Cl, SiH4 and H changes the fraction only from 0.641 to 0.639, with a formation enthalpy of $-330$ kJ/mol for SiCl3. That value is uncertain: with $-390$ kJ/mol, SiCl3 reaches about 0.3 Torr and the fraction falls to 0.62. Gas nonideality, estimated from a rough molecular volume of $10^{-4}\ {\rm m^3/mol}$, is a relative correction of about $10^{-3}$ to the gas activities. Adding species enlarges $A$ by new columns: each of these four adds one independent reaction, since the rank is already 3 and there are still three elements.

## Values computed for the example and the checks

```
rank, number of reactions: 3 4
pivot species: SiCl4, SiHCl3, SiCl2
reduced row: 1 0 -1 0 0 -1 -1
reduced row: 0 1 2 0 1 2 0
reduced row: 0 0 0 1 -1 -1 2
small balanced reactions tested (up to sign): 66
component triples: valid 30 dependent 5 valid with fractions 13
dependent triple: SiCl4, SiHCl3, SiH2Cl2
dependent triple: SiCl4, SiCl2, Si(s)
dependent triple: SiHCl3, SiCl2, HCl
dependent triple: SiH2Cl2, SiCl2, H2
dependent triple: SiH2Cl2, HCl, Si(s)
HCl vector, components SiCl4,H2,Si: -1/4 0 0 0 1 -1/2 1/4
  cleared: SiCl4 + 2 H2 -> 4 HCl + Si(s)
false pivots by rounding: 103 of 200 row scalings
T = 1400 K, P = 760 Torr, SiCl4 feed fraction = 0.01
1 bar = 750.06 Torr, RT = 11.640 kJ/mol
rough inputs: H kJ/mol, S J/mol/K, mean Cp J/mol/K
  SiCl4: -660, 330, 105
  SiHCl3: -495, 315, 95
  SiH2Cl2: -320, 285, 85
  SiCl2: -170, 280, 55
  HCl: -92, 187, 31
  H2: 0, 131, 30
  Si(s): 0, 19, 25
  SiCl3: -330, 318, 80
  SiH3Cl: -140, 250, 77
  SiH4: 34, 205, 72
  H: 218, 115, 21
basis reactions: dG kJ/mol; K (1 bar); extent mmol/mol feed
  2 SiHCl3 -> SiCl4 + SiH2Cl2: 31.00; 0.06973; 0.2238
  SiHCl3 -> SiCl2 + HCl: 29.77; 0.07749; 31.4194
  2 SiHCl3 -> SiCl4 + SiCl2 + H2: 4.60; 0.6736; -16.3837
  2 SiCl2 -> SiCl4 + Si(s): -45.87; 51.45; 6.4125
deposition reactions: dG kJ/mol; K (1 bar)
  4 HCl + Si(s) -> SiCl4 + 2 H2: -64.01; 244.6
  3 HCl + Si(s) -> SiHCl3 + H2: -38.84; 28.14
  2 HCl + Si(s) -> SiH2Cl2: 17.33; 0.2257
  2 HCl + Si(s) -> SiCl2 + H2: -9.07; 2.18
partial pressures, Torr:
  SiCl4: 0.1903
  SiHCl3: 0.6785
  SiH2Cl2: 0.1687
  SiCl2: 1.666
  HCl: 23.67
  H2: 733.6
fraction of feed Si deposited: 0.6412
deposition/etching crossover, SiCl4 feed fraction: 0.1188
deposited fraction, SiCl2 enthalpy -10/+10 kJ/mol: 0.4716 0.7357
omitted species, Torr: SiCl3 0.0018, SiH3Cl 0.018, SiH4 0.0013, H 0.0036
deposited fraction with omitted species: 0.6390
nonideality P*b/RT, b = 1e-04 m3/mol: 8.7e-04
rough channel: height 2 cm, D 5 cm2/s, length 30 cm, speed 50 cm/s
diffusion time 0.80 s, residence 0.60 s
```
